# Predicting the 6H-SiC gap from a linear hexagonality model

## Problem

Silicon carbide crystallizes in many polytypes. All are stacks of the same Si–C bilayer, and they differ in the order of the lateral positions A, B and C that successive bilayers take. One repeat unit of each polytype considered here is

- 3C: ABC
- 2H: AB
- 4H: ABCB
- 6H: ABCACB
- 12R: ABCACABCBCAB (a valid stacking sequence used here only as a model pattern; it is not one of the common SiC polytypes, and no gap is used for it)

A bilayer is called hexagonal if its two neighbouring bilayers have the same lateral position, and cubic if they have different ones. The hexagonality \(h\) is the fraction of hexagonal bilayers. An empirical model takes the band gap to be linear in this fraction,

\[
E(h)=a+bh .
\]

Use these rough experimental gaps: 2.4 eV for 3C, 3.3 eV for 4H, 3.0 eV for 6H and 3.3 eV for 2H. They are low-temperature excitonic gaps, that is, the energies needed to create a free exciton with no phonon energy included (the gaps are indirect, so optical onsets are displaced from them by a phonon energy). Assume that each is correctly rounded, so that its rounding error is at most \(\delta=0.05\) eV. Electronvolts are used throughout, with the main result also given in hartree.

(a) Find \(h\) for each polytype, and show what distinguishes the two kinds of layer in three dimensions.

(b) Fix the line by 3C and 4H and predict the 6H gap.

(c) Find the residual, defined as the experimental gap minus the predicted gap, and the largest change that rounding can cause in it. What does the comparison establish?

(d) Extend the same line to 2H and judge the result.

(e) To see when a linear law can arise, consider a ring of layers with one orbital per layer, hopping \(-t\) between neighbours (\(t>0\)), and an extra site energy \(D\) on hexagonal layers. Let the lowest level represent the conduction-band edge, and hold the valence-band edge fixed. Find the shift of the lowest level to second order in \(D\), and from it the chain's own 6H residual.

(f) Evaluate the chain for \(t=1.0\) eV and \(D=0.2\) eV. Decide whether \(h\) alone determines the shift, and examine the limit \(D\gg t\).

## Solution

### (a) Counting hexagonal layers

The repeat unit is continued periodically, so its last letter precedes its first.

In 3C every layer has two different neighbours, and \(h=0\). In 2H every A lies between two B layers and every B between two A layers, so \(h=1\).

In 4H, ABCB, the layer A has neighbours B and B and is hexagonal. The first B has neighbours A and C and is cubic. The layer C has neighbours B and B and is hexagonal, and the last B, between C and A, is cubic. Two layers out of four are hexagonal, so \(h=1/2\).

In 6H, ABCACB, the first A lies between two B layers and the second A between two C layers. Both are hexagonal. The other four layers have unlike neighbours, so \(h=2/6=1/3\).

In 12R the same count gives six hexagonal layers out of twelve, hence \(h=1/2\), as in 4H. The arrangement differs. With H for hexagonal and K for cubic, 4H has the pattern HKHK, while 12R has HHKK repeated, apart from the choice of starting layer.

The distinction can be seen in the twelve nearest silicon neighbours of a silicon atom, taking the ideal close-packed geometry. Six lie in its own layer and form a hexagon, which is unchanged by inversion through the central atom. Three lie above and three below. Let \(\mathbf s\) be the lateral displacement from A to B. The displacement from A to C is then equivalent to \(-\mathbf s\), because \(3\mathbf s\) is a lattice vector of the layer.

In a cubic layer the neighbouring layers are displaced by \(\mathbf s\) and \(-\mathbf s\). Inversion reverses both the height and the lateral displacement, so it carries the upper triangle into the lower one. In a hexagonal layer both neighbours have the same displacement, say \(\mathbf s\). Inversion would require \(-\mathbf s\) on the other side, and this is a different position because \(2\mathbf s\) is not a lattice vector. The shell of a cubic layer therefore has an inversion centre and that of a hexagonal layer has none.

### (b) The line and the 6H prediction

At \(h=0\) the model gives \(a=E(\mathrm{3C})\). At \(h=1/2\) it gives

\[
E(\mathrm{4H})=E(\mathrm{3C})+\tfrac12 b
\quad\Longrightarrow\quad
b=2\,[E(\mathrm{4H})-E(\mathrm{3C})].
\]

Inserting both constants and collecting the coefficient of each measured gap gives

\[
\begin{aligned}
E_{\rm pred}(h)
&=E(\mathrm{3C})+2h\,[E(\mathrm{4H})-E(\mathrm{3C})]\\
&=(1-2h)E(\mathrm{3C})+2hE(\mathrm{4H}).
\end{aligned}
\]

The two weights add up to one. For 6H, \(2h=2/3\), so 4H counts twice as much as 3C:

\[
E_{\rm pred}(\mathrm{6H})
=\tfrac13E(\mathrm{3C})+\tfrac23E(\mathrm{4H}).
\]

With the rough data, the slope is

\[
b=2(3.3-2.4)\ \text{eV}=1.8\ \text{eV}
\]

per unit hexagonality, and

\[
E_{\rm pred}(\mathrm{6H})
=\left(2.4+\frac{1.8}{3}\right)\text{eV}
=3.0\ \text{eV}=0.11\ \text{hartree}.
\]

This is an interpolation: the 6H hexagonality lies between the two values that fixed the line.

### (c) The residual and its resolution

The residual is

\[
r=E_{\rm exp}(h)-(1-2h)E(\mathrm{3C})-2hE(\mathrm{4H}),
\]

and for 6H

\[
r(\mathrm{6H})=3.0\ \text{eV}-3.0\ \text{eV}=0.00\ \text{eV}.
\]

The second decimal here is arithmetic on rounded inputs, not a measured accuracy. Let the three gaps, in the order in which they appear in \(r\), have rounding errors \(\epsilon\), \(\epsilon_3\) and \(\epsilon_4\), each of magnitude at most \(\delta\). Since \(r\) is linear in the gaps, its change is

\[
\Delta r=\epsilon-(1-2h)\epsilon_3-2h\epsilon_4 .
\]

By the triangle inequality,

\[
|\Delta r|\le w,\qquad
w=\delta\,(1+|1-2h|+2h).
\]

The bound is reached when the signs of the errors make all three terms add. For a polytype between 3C and 4H, \(1-2h\) is not negative, and the bracket equals \(1+(1-2h)+2h=2\). Thus

\[
w(\mathrm{6H})=2\delta=0.10\ \text{eV}.
\]

The data are compatible with the line at 6H, but they would be equally compatible with a residual of a few hundredths of an electronvolt of either sign. The zero is an unresolved residual, not evidence that the deviation vanishes. A residual found with magnitude \(|r|\) establishes a nonzero deviation at 6H only if \(2\delta<|r|\): the largest error of each gap must be smaller than half the residual found.

The gaps must also be of one kind. Suppose that the excitonic gaps are replaced by another definition, which adds \(g_3\), \(g_4\) and \(g_6\) to the 3C, 4H and 6H values. The residual then changes by

\[
g_6-\tfrac13g_3-\tfrac23g_4 .
\]

This is zero if the three offsets are equal, because the weights add up to one. If one gap alone is defined differently, or is taken at another temperature, its offset enters the residual and can be mistaken for a failure of the model.

### (d) Extrapolation to 2H

For 2H, \(h=1\), and the weights become \(-1\) and \(2\):

\[
E_{\rm pred}(\mathrm{2H})
=2E(\mathrm{4H})-E(\mathrm{3C})
=(6.6-2.4)\ \text{eV}=4.2\ \text{eV}.
\]

The residual and its rounding bound are

\[
r(\mathrm{2H})=(3.3-4.2)\ \text{eV}=-0.90\ \text{eV},
\]

\[
w(\mathrm{2H})=\delta(1+1+2)=4\delta=0.20\ \text{eV}.
\]

The bound is twice that for 6H, since extrapolation amplifies the input errors. The discrepancy is still more than four times the bound. The line therefore fails at 2H, although it passes the weaker comparison at 6H. These numbers show that it fails; they do not identify the cause.

The failure also bears on how much the agreement at 6H is worth. Add to the line a curvature term that leaves the two fitted points unchanged:

\[
E(h)=E_{\rm pred}(h)+\kappa h\left(h-\tfrac12\right).
\]

At 2H the added term is \(\kappa/2\). At 6H it is

\[
\kappa\cdot\frac13\left(\frac13-\frac12\right)=-\frac{\kappa}{18},
\]

which is \(-1/9\) of its value at 2H. If this parabola accounted for the whole 2H residual, the line's residual at 6H would be \(-(-0.90\ \text{eV})/9=0.10\ \text{eV}\). That is as large as the 6H rounding bound. A curve that lies far below the line at 2H can thus stay close to it at 6H, and two-figure gaps do not separate the two securely. The parabola is an illustration of this insensitivity, not a proposed law for SiC.

### (e) When a linear law arises

Let the ring have \(N\) layers, a whole number of repeat units, and let \(s_j=1\) on a hexagonal layer and \(s_j=0\) on a cubic one. The Hamiltonian is

\[
H=-t\sum_j\bigl(|j\rangle\langle j+1|+|j+1\rangle\langle j|\bigr)
+D\sum_j s_j|j\rangle\langle j| .
\]

For \(D=0\) the eigenstates are plane waves,

\[
|q\rangle=\frac1{\sqrt N}\sum_j e^{iqj}|j\rangle,
\qquad E_q=-2t\cos q .
\]

Because \(t>0\), the lowest state is \(q=0\), with energy \(-2t\). It is nondegenerate, so ordinary perturbation theory applies. The site-energy term couples it to \(|q\rangle\) through

\[
\langle q|D\sum_j s_j|j\rangle\langle j|0\rangle
=Df_q,\qquad
f_q=\frac1N\sum_j s_je^{-iqj},
\]

where \(|0\rangle\) is the plane wave with \(q=0\). The first-order shift is the diagonal element \(Df_0\). Since \(f_0\) is the fraction of hexagonal layers, this shift is \(hD\). The linear law appears because the unperturbed state has the same weight, \(1/N\), on every layer, and so averages the site energy whatever the order of the layers.

The second-order shift is

\[
\sum_{q\ne0}\frac{|Df_q|^2}{E_0-E_q}.
\]

Its denominator is \(-2t+2t\cos q=-2t(1-\cos q)\), which is negative: mixing with higher states lowers the lowest level. With \(S\) denoting the shift from \(-2t\),

\[
S=hD-c\,\frac{D^2}{t}+O(D^3),\qquad
c=\sum_{q\ne0}\frac{|f_q|^2}{2(1-\cos q)} .
\]

The coefficient \(c\) depends on the arrangement.

**4H.** The pattern HK has period two, so the one nonzero wave number with a nonzero coefficient is \(q=\pi\). There \(|f_\pi|=1/2\) and \(2(1-\cos\pi)=4\), which gives

\[
c(\mathrm{4H})=\frac{1/4}{4}=\frac1{16}.
\]

**6H.** The pattern HKK has period three. Both \(q=\pm2\pi/3\) contribute, each with \(|f_q|=1/3\) and \(2(1-\cos q)=3\):

\[
c(\mathrm{6H})=2\cdot\frac{1/9}{3}=\frac2{27}.
\]

**12R.** The pattern HHKK has period four. At \(q=\pm\pi/2\), \(f_q=(1\mp i)/4\), so \(|f_q|^2=1/8\), and the denominator is 2. At \(q=\pi\) the two hexagonal layers contribute with opposite signs and cancel. Hence

\[
c(\mathrm{12R})=2\cdot\frac{1/8}{2}=\frac18 .
\]

**3C and 2H.** In 3C there are no hexagonal layers and the shift is zero. In 2H every layer has the same energy \(D\), so the whole spectrum moves by \(D\), and \(c=0\).

With the valence edge fixed, the gap changes by \(S\). The chain's 3C shift is zero, so interpolation from 3C and 4H predicts \(\tfrac23S(\mathrm{4H})\) for 6H. The actual shift minus this prediction is

\[
\begin{aligned}
r_{\rm chain}
&=S(\mathrm{6H})-\tfrac23S(\mathrm{4H})\\
&=\left(\frac D3-\frac{2D^2}{27t}\right)
-\frac23\left(\frac D2-\frac{D^2}{16t}\right)+O(D^3)\\
&=\left(\frac1{24}-\frac2{27}\right)\frac{D^2}{t}+O(D^3)\\
&=-\frac{7D^2}{216t}+O(D^3).
\end{aligned}
\]

The first-order terms cancel, as they must for a linear law. The residual that remains measures the mixing of plane waves.

### (f) Numbers, arrangement and the strong limit

For \(t=1.0\) eV and \(D=0.2\) eV, \(D^2/t=0.04\) eV. These are round model parameters, not values for SiC. Diagonalizing a twelve-layer ring gives the last column:

| Pattern | \(hD\) (eV) | \(c\) | \(S\) (eV) |
|---|---:|---:|---:|
| 4H | 0.1000 | 0.0625 | 0.0975 |
| 6H | 0.0667 | 0.0741 | 0.0638 |
| 12R | 0.1000 | 0.1250 | 0.0950 |
| 2H | 0.2000 | 0.0000 | 0.2000 |

For 4H, the second-order formula gives \(0.1000-0.0625\times0.04=0.0975\) eV, in agreement with the diagonalization at the digits shown.

Interpolation predicts \(\tfrac23(0.0975\ \text{eV})=0.0650\) eV for 6H. The diagonalized shift lies 0.00123 eV below this, while the second-order estimate of the residual is \(-0.00130\) eV. The small difference between the two is the contribution of third and higher orders. Relative to the 6H shift itself, the interpolation error is about 2%.

The 4H and 12R patterns have the same \(h\), but their shifts are 0.0975 and 0.0950 eV. In this chain, therefore, \(h\) alone does not determine the shift beyond first order. Pairing the hexagonal layers doubles \(c\), because it moves the modulation from \(q=\pi\) to \(q=\pm\pi/2\), where the states that mix in lie closer in energy.

The opposite limit, \(D\gg t\), shows how the linear law is lost. In a pattern that contains cubic layers, the lowest state now avoids the hexagonal ones.

- In 4H each cubic layer is isolated between two hexagonal ones. Its energy tends to 0, so the shift from \(-2t\) tends to \(2t\).
- In 6H the cubic layers come in adjacent pairs. The two-site Hamiltonian with hopping \(-t\) has lowest energy \(-t\), so the shift tends to \(t\).

Interpolation would predict \(\tfrac23(2t)=\tfrac43t\) for 6H instead of \(t\). The state no longer samples all layers equally, and what matters is the width of the cubic regions, not the fraction of hexagonal layers.

The chain supplies a condition under which linearity is reasonable: an extended band-edge state, weakly perturbed by the stacking. For the short repeat units considered here this means \(D\ll t\); in long blocks of cubic layers even a small \(D\) can confine the state. It does not explain the SiC data. The uniform state is a trial state with shift \(hD\), so \(S\le hD\), and a 3C–4H difference of 0.9 eV would need \(D\ge1.8\) eV. That is at least nine times the value used here and is not small compared with \(t=1.0\) eV. It has one band, no competing conduction valleys and a fixed valence edge. At 2H it even deviates in the other direction: extrapolation from 3C and 4H gives \(2(0.0975\ \text{eV})=0.195\) eV, below the actual 0.200 eV, whereas the measured 2H gap lies far below the SiC line. Nor can the chain's negative 6H residual be used to infer the sign of the residual in SiC, which the rough gaps leave undetermined. The main values are collected in the numerical output below.

## Values computed for the example and the checks

```
SiC, rough experimental gaps as input
3C: hexagonality 0.0000, rough gap 2.4 eV
4H: hexagonality 0.5000, rough gap 3.3 eV
6H: hexagonality 0.3333, rough gap 3.0 eV
2H: hexagonality 1.0000, rough gap 3.3 eV
largest rounding error of each gap: 0.05 eV
line intercept: 2.4 eV
line slope: 1.8 eV per unit hexagonality
6H predicted gap: 3.0 eV
6H experiment minus prediction: 0.00 eV
6H rounding bound on residual: 0.10 eV
2H predicted gap: 4.2 eV
2H experiment minus prediction: -0.90 eV
2H rounding bound on residual: 0.20 eV
6H predicted gap: 0.11 hartree
Layer chain, round model parameters not fitted to SiC
hopping t: 1.0 eV; hexagonal site energy D: 0.2 eV
4H chain: first-order shift 0.10000 eV
4H chain: diagonalized shift 0.09750 eV
4H chain: second-order coefficient c 0.0625
6H chain: first-order shift 0.06667 eV
6H chain: diagonalized shift 0.06377 eV
6H chain: second-order coefficient c 0.0741
12R chain: first-order shift 0.10000 eV
12R chain: diagonalized shift 0.09501 eV
12R chain: second-order coefficient c 0.1250
2H chain: first-order shift 0.20000 eV
2H chain: diagonalized shift 0.20000 eV
2H chain: second-order coefficient c 0.0000
6H chain shift interpolated from 3C and 4H: 0.06500 eV
6H chain actual minus interpolated: -0.00123 eV
second-order estimate of that residual: -0.00130 eV
```
